**Rotation of silicon's photoelastic tensor to [110]**

For strain and optical field both along [110], the photoelastic coefficient of a cubic m3m crystal is $p'_{11}=(p_{11}+p_{12})/2+p_{44}$, where $p_{11}$, $p_{12}$ and $p_{44}$ are the coefficients in the cube axes. The program applies unit strains in the rotated axes, transforms them to the cube axes and back, and asserts that the resulting matrix agrees with the closed forms for silicon and for a second set of coefficients. It also asserts the angle law in the (001) plane and compares the linear index change with diagonalisation of the strained impermeability tensor. For the membrane example, it asserts the free-surface strain, compares the slab mode and its sensitivities with a finite-difference mode, and compares the summed index contributions with a new solution for the strained slab. The output gives $p'_{11}=-0.0895$, with an uncertainty of 0.0010 from rounding of the inputs. The phase amplitude is 0.153 rad for bulk silicon with strain along [110] alone, and 0.143 rad for the slab mode with free surfaces included. The second value also contains the slab-mode factor $dn_{\rm eff}/dn=1.022$, so the difference between the two is not the effect of the free surfaces alone. The effects of finite guide width are printed as size estimates from a hard-wall model.

## Numerical verification

```python
# Result under test: for a cubic (m3m) crystal the photoelastic coefficient for
# strain and optical field both along [110] is (p11 + p12)/2 + p44.
# Convention: change of B = 1/n^2 is p times strain; Voigt shear strain S6 = 2*S12.
# Rotated axes: x' = [110], y' = [-110], z' = [001]; light travels along y'.
# Optical lengths are in micrometres, elastic constants in GPa.
import itertools
import numpy as np
from scipy.constants import c as light_speed
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

PAIRS = [(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]


def cubic_matrix(a11, a12, a44):
    m = np.diag([a11 - a12] * 3 + [a44] * 3).astype(float)
    m[:3, :3] += a12
    return m


def response(matrix, strain):
    """Symmetric tensor produced by a strain tensor, both in cube axes."""
    s = np.array([strain[i, j] * (1 if i == j else 2) for i, j in PAIRS])
    v = matrix @ s
    out = np.zeros((3, 3))
    for value, (i, j) in zip(v, PAIRS):
        out[i, j] = out[j, i] = value
    return out


def axes_at(angle):
    co, si = np.cos(angle), np.sin(angle)
    return np.array([[co, si, 0], [-si, co, 0], [0, 0, 1.0]])


def rotated_matrix(matrix, axes):
    """Apply each unit Voigt strain in the new axes and read the response."""
    result = np.zeros((6, 6))
    for col, (i, j) in enumerate(PAIRS):
        strain = np.zeros((3, 3))
        strain[i, j] = strain[j, i] = 1.0 if i == j else 0.5
        cube = response(matrix, axes.T @ strain @ axes)
        new = axes @ cube @ axes.T
        result[:, col] = [new[a, b] for a, b in PAIRS]
    return result


def closed_form(a11, a12, a44):
    mean = (a11 + a12) / 2
    m = np.diag([mean + a44, mean + a44, a11, a44, a44, (a11 - a12) / 2])
    m[0, 1] = m[1, 0] = mean - a44
    m[0, 2] = m[2, 0] = m[1, 2] = m[2, 1] = a12
    return m


# ---- rotation of the photoelastic matrix
p11, p12, p44 = -0.094, 0.017, -0.051
axes = axes_at(np.pi / 4)
p_cube = cubic_matrix(p11, p12, p44)
p_rot = rotated_matrix(p_cube, axes)
assert np.allclose(p_rot, closed_form(p11, p12, p44), atol=1e-14)
other = (0.31, -0.12, 0.23)
assert np.allclose(rotated_matrix(cubic_matrix(*other), axes),
                   closed_form(*other), atol=1e-14)
p_long = p_rot[0, 0]
assert abs(p_long + 0.090) < 0.001
anisotropy = p11 - p12 - 2 * p44
for angle in np.radians([0, 7, 22.5, 38, 45, 71]):
    direct = rotated_matrix(p_cube, axes_at(angle))[0, 0]
    law = p11 - 0.5 * anisotropy * np.sin(2 * angle) ** 2
    assert abs(direct - law) < 1e-14
p_missing_two = rotated_matrix(cubic_matrix(p11, p12, p44 / 2), axes)[0, 0]
corners = [rotated_matrix(cubic_matrix(p11 + a, p12 + b, p44 + d), axes)[0, 0]
           for a, b, d in itertools.product([-5e-4, 5e-4], repeat=3)]
rounding = (max(corners) - min(corners)) / 2
p_tilt = rotated_matrix(p_cube, axes_at(np.radians(46)))[0, 0]

# ---- index change for a strain along [110]
n_si, strain_amp = 3.48, 1e-4
wavelength, thickness, width, aperture = 1.55, 0.220, 1.5, 200.0
frequency = 0.5e9
m110 = np.array([1, 1, 0]) / np.sqrt(2)
B = np.eye(3) / n_si**2 + response(p_cube, strain_amp * np.outer(m110, m110))
values, vectors = np.linalg.eigh(B)
pick = np.argmax(abs(m110 @ vectors))
assert abs(m110 @ vectors[:, pick]) > 1 - 1e-8
dn_exact = values[pick] ** -0.5 - n_si
dn_bulk = -0.5 * n_si**3 * p_long * strain_amp
second_order = dn_exact / dn_bulk - 1
assert abs(second_order) < 2e-4 and dn_bulk > 0
phase_bulk = 2 * np.pi * dn_bulk * aperture / wavelength

# ---- elastic side: bulk wave and free-surface membrane
C11, C12, C44, density = 166.0, 64.0, 80.0, 2330.0
C_rot = rotated_matrix(cubic_matrix(C11, C12, C44), axes)
christoffel = C_rot[np.ix_([0, 5, 4], [0, 5, 4])]
assert np.allclose(christoffel[0, 1:], 0, atol=1e-10)
assert abs(christoffel[0, 0] - (C11 + C12 + 2 * C44) / 2) < 1e-10
v_bulk = np.sqrt(christoffel[0, 0] * 1e9 / density)
free = [2, 3, 4]
relaxed = np.linalg.solve(C_rot[np.ix_(free, free)], -C_rot[free, 0])
vertical_ratio = relaxed[0]
assert np.allclose(relaxed, [-C12 / C11, 0, 0], atol=1e-12)
plate_modulus = C_rot[0, 0] + C_rot[0, free] @ relaxed
assert abs(plate_modulus - ((C11 + C12) / 2 + C44 - C12**2 / C11)) < 1e-10
v_plate = np.sqrt(plate_modulus * 1e9 / density)
acoustic_length = v_plate / frequency * 1e6


# ---- fundamental TE mode of the membrane in air
def mode_index(n_core, h, lam=wavelength):
    k = 2 * np.pi / lam
    top = k * np.sqrt(n_core**2 - 1)

    def mismatch(q):
        decay = np.sqrt(max(top**2 - q**2, 0.0))
        return q * np.sin(q * h / 2) - decay * np.cos(q * h / 2)
    q = brentq(mismatch, 1e-6, min(top, np.pi / h), xtol=1e-14, rtol=1e-14)
    return np.sqrt(n_core**2 - (q / k) ** 2)


n_eff = mode_index(n_si, thickness)
step = 1e-4
core_factor = (mode_index(n_si + step, thickness)
               - mode_index(n_si - step, thickness)) / (2 * step)
thick_factor = (mode_index(n_si, thickness * (1 + step))
                - mode_index(n_si, thickness * (1 - step))) / (2 * step)
lam_slope = (mode_index(n_si, thickness, wavelength + step)
             - mode_index(n_si, thickness, wavelength - step)) / (2 * step)
n_group = n_eff - wavelength * lam_slope

# finite-difference mode, with overlap integrals for the two sensitivities
dz, count = 0.001, 3000
z = (np.arange(count) - (count - 1) / 2) * dz
core = abs(z) < thickness / 2
k0 = 2 * np.pi / wavelength
diagonal = k0**2 * np.where(core, n_si**2, 1.0) - 2 / dz**2
beta2, field = eigh_tridiagonal(diagonal, np.full(count - 1, 1 / dz**2),
                                select='i', select_range=(count - 1, count - 1))
field = field[:, 0]
assert abs(np.sqrt(beta2[0]) / k0 - n_eff) < 1e-4
norm = np.sum(field**2) * dz
fraction = np.sum(field[core] ** 2) * dz / norm
assert abs(n_si * fraction / n_eff / core_factor - 1) < 2e-3
last = np.flatnonzero(core)[-1]
edge = (field[last] + field[last + 1]) / 2
overlap_thick = (n_si**2 - 1) * edge**2 * thickness / (2 * n_eff * norm)
assert abs(overlap_thick / thick_factor - 1) < 2e-3

# ---- membrane result: mode factor, vertical strain and thinning together
dn_vertical = -0.5 * n_si**3 * p_rot[0, 2] * vertical_ratio * strain_amp
part_long = core_factor * dn_bulk
part_vertical = core_factor * dn_vertical
part_thin = thick_factor * vertical_ratio * strain_amp
dn_membrane = mode_index(n_si + dn_bulk + dn_vertical,
                         thickness * (1 + vertical_ratio * strain_amp)) - n_eff
assert abs((part_long + part_vertical + part_thin) / dn_membrane - 1) < 1e-3
phase_membrane = 2 * np.pi * dn_membrane * aperture / wavelength

# ---- sizes of remaining effects (hard-wall lateral mode, estimate only)
x = (np.arange(2000) + 0.5) / 2000 * width - width / 2
weight = np.cos(np.pi * x / width) ** 2
average = np.sum(weight * np.cos(2 * np.pi * x / acoustic_length)) / weight.sum()
ratio2 = (np.pi / width / (k0 * n_eff)) ** 2
along_fraction = ratio2 / (1 + ratio2)
along_effect = along_fraction * (p_rot[0, 1] - p_long) / p_long


def lateral_index(w):
    return np.sqrt(n_eff**2 - (wavelength / (2 * w)) ** 2)


dn_width = lateral_index(width * (1 + strain_amp)) - lateral_index(width)
transit_deg = 360 * frequency * aperture * 1e-6 * n_group / light_speed
thermo_optic = 1.8e-4
equal_kelvin = dn_membrane / thermo_optic

print("Photoelastic coefficients (dimensionless)")
print(f"input p11, p12, p44: {p11:.3f}, {p12:.3f}, {p44:.3f}")
print(f"(p11+p12)/2: {(p11 + p12) / 2:.4f}")
print(f"p'11 along [110]: {p_long:.4f}")
print(f"p'12: {p_rot[0, 1]:.4f}")
print(f"p'13: {p_rot[0, 2]:.4f}")
print(f"p'33: {p_rot[2, 2]:.4f}")
print(f"p'44: {p_rot[3, 3]:.4f}")
print(f"p'66: {p_rot[5, 5]:.4f}")
print(f"p11-p12-2*p44: {anisotropy:.4f}")
print(f"p'11 with shear factor 2 missing: {p_missing_two:.4f}")
print(f"p'11 uncertainty from input rounding: {rounding:.4f}")
print(f"p'11 change with strain and field both turned 1 degree: {p_tilt - p_long:.1e}")
print("Example inputs")
print(f"silicon index: {n_si:.2f}; strain amplitude: {strain_amp:.1e}")
print(f"wavelength: {wavelength * 1000:.0f} nm")
print(f"membrane thickness: {thickness * 1000:.0f} nm")
print(f"guide width: {width:.1f} um; aperture: {aperture:.0f} um")
print(f"acoustic frequency: {frequency / 1e9:.1f} GHz")
print(f"C11, C12, C44: {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"density: {density:.0f} kg/m3")
print(f"thermo-optic coefficient: {thermo_optic:.1e} 1/K")
print("Simple estimate, S'11 only")
print(f"index amplitude: {dn_bulk:.3e}")
print(f"phase amplitude: {phase_bulk:.4f} rad")
print(f"relative second-order strain term: {second_order:.1e}")
print(f"bulk longitudinal speed along [110]: {v_bulk:.0f} m/s")
print("Membrane with free surfaces")
print(f"S'33/S'11: {vertical_ratio:.4f}")
print(f"membrane wave speed: {v_plate:.0f} m/s")
print(f"acoustic wavelength: {acoustic_length:.2f} um")
print(f"TE mode index: {n_eff:.4f}; group index: {n_group:.3f}")
print(f"field-squared fraction in silicon: {fraction:.4f}")
print(f"dn_eff/dn: {core_factor:.4f}")
print(f"h*dn_eff/dh: {thick_factor:.4f}")
print(f"n_eff part from p'11: {part_long:.3e}")
print(f"n_eff part from p'13: {part_vertical:.3e}")
print(f"n_eff part from thinning: {part_thin:.3e}")
print(f"total n_eff amplitude: {dn_membrane:.3e}")
print(f"membrane phase amplitude: {phase_membrane:.4f} rad")
print(f"membrane/simple ratio: {dn_membrane / dn_bulk:.4f}")
print("Remaining effects")
print(f"acoustic average over guide width: {average:.4f}")
print(f"field fraction along guide: {100 * along_fraction:.2f} %")
print(f"its effect on p'11 term: {100 * along_effect:.2f} %")
print(f"width stretching / total: {100 * dn_width / dn_membrane:.2f} %")
print(f"acoustic phase during transit: {transit_deg:.2f} degrees")
print(f"temperature change of equal index size: {equal_kelvin:.2f} K")
print("no test failed")
```

Printed output:

```
Photoelastic coefficients (dimensionless)
input p11, p12, p44: -0.094, 0.017, -0.051
(p11+p12)/2: -0.0385
p'11 along [110]: -0.0895
p'12: 0.0125
p'13: 0.0170
p'33: -0.0940
p'44: -0.0510
p'66: -0.0555
p11-p12-2*p44: -0.0090
p'11 with shear factor 2 missing: -0.0640
p'11 uncertainty from input rounding: 0.0010
p'11 change with strain and field both turned 1 degree: -5.5e-06
Example inputs
silicon index: 3.48; strain amplitude: 1.0e-04
wavelength: 1550 nm
membrane thickness: 220 nm
guide width: 1.5 um; aperture: 200 um
acoustic frequency: 0.5 GHz
C11, C12, C44: 166, 64, 80 GPa
density: 2330 kg/m3
thermo-optic coefficient: 1.8e-04 1/K
Simple estimate, S'11 only
index amplitude: 1.886e-04
phase amplitude: 0.1529 rad
relative second-order strain term: 8.1e-05
bulk longitudinal speed along [110]: 9148 m/s
Membrane with free surfaces
S'33/S'11: -0.3855
membrane wave speed: 8550 m/s
acoustic wavelength: 17.10 um
TE mode index: 2.8171; group index: 3.617
field-squared fraction in silicon: 0.8272
dn_eff/dn: 1.0219
h*dn_eff/dh: 0.8003
n_eff part from p'11: 1.927e-04
n_eff part from p'13: 1.411e-05
n_eff part from thinning: -3.085e-05
total n_eff amplitude: 1.760e-04
membrane phase amplitude: 0.1427 rad
membrane/simple ratio: 0.9331
Remaining effects
acoustic average over guide width: 0.9950
field fraction along guide: 3.25 %
its effect on p'11 term: -3.71 %
width stretching / total: 5.48 %
acoustic phase during transit: 0.43 degrees
temperature change of equal index size: 0.98 K
no test failed
```
